# Notes: does the film etch purely downward when a mask slope is transferred?

Result under test: an eroding mask edge prints its slope into the film. The assumption I want to drop is that the film surface moves vertically and nowhere else. My setting is a model of a nickel mask on GaN in a Cl₂/Ar plasma.

## Conventions and the uncorrected wall

I measure $x$ horizontally into the masked region, with $x=0$ at the initial foot of the mask edge, and depth $h$ downward from the original film surface. The mask edge is a straight facet at angle $\alpha$ to the horizontal, $0<\alpha<\pi/2$. Its points sink at rate $r_v$ and also retreat sideways at an extra rate $r_l$. All rates are constant in time and place, and the mask is not used up.

Sinking by $r_v\,dt$ moves the intersection of facet and film by $r_v\cot\alpha\,dt$. The foot therefore recedes at

$$v=r_v\cot\alpha+r_l .$$

A film point at $x>0$ is uncovered at time $x/v$. If the film then sinks at the floor rate $R_f$, its depth at time $t$ is

$$h=R_f\left(t-\frac{x}{v}\right).$$

With selectivity $S=R_f/r_v$, the wall angle $\beta_0$ to the horizontal follows:

$$\tan\beta_0=\frac{R_f}{v}=\frac{S}{\cot\alpha+r_l/r_v}.$$

**Where the assumption enters:** in the expression for $h$. It gives a sloping surface the same downward rate as the flat floor, and it lets no point of the film be reached from the side.

## Dropping it

I split the floor rate as $R_f=R_v+R_i$. The part $R_v$ is a vertical displacement rate. The part $R_i$ acts along the surface normal, equally for every orientation. I hold $R_f$ fixed, so $S$ keeps its meaning, and define $\varepsilon=R_i/R_f$. I also require $R_i<v$, so that the film front cannot overtake the mask foot.

Consider a film point uncovered a time $s$ ago, at $x=v(t-s)$. A piece of front leaving it with its normal tilted by $\varphi$ from the downward direction towards the mask has now reached

$$x=v(t-s)+R_i s\sin\varphi,\qquad h=s\,(R_v+R_i\cos\varphi).$$

Eliminating $s$ gives

$$\frac{h}{vt-x}=g(\varphi)=\frac{R_v+R_i\cos\varphi}{v-R_i\sin\varphi}.$$

The etched depth at a given $x$ is the greatest depth any such piece has reached, so I maximise $g$. The sign of $g'$ is that of $R_v\cos\varphi+R_i-v\sin\varphi$. For $0\le\varphi\le\pi/2$ this falls steadily from $R_f>0$ to $R_i-v<0$; for $-\pi/2\le\varphi<0$ it is positive. There is thus one maximum, at $\varphi=\beta$, where

$$v\sin\beta=R_v\cos\beta+R_i .$$

Rearranging $g'(\beta)=0$ also gives $g(\beta)=\tan\beta$. So the wall is still straight, and $\beta$ is its angle. The balance has a direct reading: a wall carried sideways at $v$ has normal speed $v\sin\beta$, which the two etch components must supply.

## The first correction

I divide the balance by $R_f$, use $v/R_f=\cot\beta_0$, and multiply by $\sin\beta_0$:

$$\sin(\beta-\beta_0)=\varepsilon\sin\beta_0\,(1-\cos\beta).$$

At $\varepsilon=0$ this returns $\beta=\beta_0$. To first order I may put $\beta_0$ on the right:

$$\boxed{\;\beta-\beta_0\simeq\varepsilon\sin\beta_0\,(1-\cos\beta_0)\;}$$

The correction is positive: the normal component steepens the wall. For the tangent, the same order gives

$$\frac{\tan\beta}{\tan\beta_0}-1\simeq\varepsilon\,(\sec\beta_0-1).$$

Here I have to watch the small parameter. Since $\varepsilon\sec\beta_0=R_i/(v\sin\beta_0)$, a steep wall makes the tangent sensitive to $R_i/v$, not merely to $R_i/R_f$. The comparison that matters is with the slow recession of the mask.

To check the expansion I solve the balance with $\tan(\beta/2)$ as the unknown:

$$\tan\frac{\beta}{2}=\frac{\tan\beta_0}{1+\sqrt{1+(1-2\varepsilon)\tan^2\beta_0}} .$$

For $\tan\beta_0>1$, letting $R_i$ rise to $v$ makes the right side 1, and the wall becomes vertical.

## Size in the nickel/GaN model

All the rates and the facet angle are assumed parameters:

- floor rate $R_f$ = 5 nm/s
- mask sinking rate $r_v$ = 0.5 nm/s
- extra lateral mask rate $r_l$ = 0.2 nm/s
- facet angle $\alpha$ = 70°
- normal film component $R_i$ = 0.1 nm/s

The selectivity is 10, and the foot recedes at 0.382 nm/s. The purely vertical model gives $\beta_0$ = 85.63°.

The normal component is 2.0% of the floor rate but 26.2% of the recession rate. The first-order correction is 1.06°; the full balance gives 1.08°, hence $\beta$ = 86.71°. The tangent rises by 24.3% to first order and by 32.8% in full. The linear formula misses a larger fraction of the change in the tangent than of the change in the angle, so I keep the correction in the angle.

To see the trend I vary $R_i$ over three assumed values, with everything else fixed:

| $R_i$ (nm/s) | $\beta$, first order (°) | $\beta$, full balance (°) |
|---|---|---|
| 0.05 | 86.16 | 86.16 |
| 0.1 | 86.69 | 86.71 |
| 0.2 | 87.74 | 87.83 |

## What happens at the bottom

The straight wall needs pieces of front with $s\le t$. The oldest, $s=t$, ends it at

$$x=R_i t\sin\beta,\qquad h=(R_v+R_i\cos\beta)\,t .$$

Between there and $x=0$, the deepest front comes from the initial foot. It is a circular arc of radius $R_i t$, which joins the flat floor tangentially at $x=0$.

For an etch depth of 1000 nm the time is 200 s. A mask initially 150 nm thick loses 100 nm, so it survives. The straight wall reaches a depth of 981 nm, and the arc below it has a radius of 20 nm.

This exposes a trap in reading a profile. The horizontal distance from the top edge to the start of the flat floor is $vt$ = 76.4 nm with or without $R_i$. Dividing the full depth by that distance returns $\tan\beta_0$, even though the straight wall stands at $\beta$. To detect the normal component I must fit the straight part alone, or find the arc.

My conclusion for this model: the vertical-etch assumption costs 1.08° of wall angle. Before using the uncorrected formula for a steep wall, I should compare $R_i$ with $r_v\cot\alpha+r_l$.